CYCLOTRON MASS OF AN ELLIPSOIDAL VALLEY: SOLUTION KEY

QUESTION

A conduction valley has the energy E = ½ ħ² k·M⁻¹·k. Here k is measured from the valley minimum, E from the energy there, and M is a constant, symmetric, positive definite mass tensor. A uniform static magnetic field B = B b acts on the electrons, with B > 0 and b a unit vector. The electron charge is −e with e > 0, and SI units are used. The cyclotron mass m_c is defined by ω_c = eB/m_c.

(a) Derive m_c = √(det M / (b·M·b)) from the equation of motion.
(b) Derive it again from the quantum energy levels.
(c) Apply it to a model zincblende semiconductor with equivalent spheroidal valleys at the X points, and find the number and position of the resonance lines.
(d) State what each derivation assumes.


(a) FIRST DERIVATION: EQUATION OF MOTION (7 marks)

The group velocity is v = (1/ħ) ∂E/∂k = M⁻¹·ħk, so ħk = M·v. The semiclassical law ħ dk/dt = −e v×B then becomes

M·dv/dt = eB b×v,

because −v×b = b×v. Let K be the matrix that gives K·v = b×v. A trial solution v = u exp(λt) requires

det(λM − eB K) = 0.

Rotate the coordinates to the principal axes of M. A rotation preserves the form of the cross product and the values of det M and b·M·b. With M = diag(m₁, m₂, m₃) and β = eB, the rows of λM − βK are

( λm₁, βb₃, −βb₂ )
( −βb₃, λm₂, βb₁ )
( βb₂, −βb₁, λm₃ )

The two products of three off-diagonal elements are +β³b₁b₂b₃ and −β³b₁b₂b₃, and they cancel. What remains is

det(λM − βK) = λ³ m₁m₂m₃ + λβ² (m₁b₁² + m₂b₂² + m₃b₃²)
= λ [ λ² det M + β² b·M·b ].

The root λ = 0 belongs to constant velocity along b. The other two roots are λ = ±iω_c, with

ω_c = eB √( b·M·b / det M ).

Comparison with ω_c = eB/m_c gives

m_c = √( det M / (b·M·b) ).

Check: for b along principal axis 3, m_c = √(m₁m₂m₃/m₃) = √(m₁m₂), which contains the two masses of motion across the field.


(b) SECOND DERIVATION: LANDAU LEVELS (8 marks)

Replace ħk by Π = p + eA, where B = curl A, and write W = M⁻¹. The Hamiltonian is H = ½ Π·W·Π.

Step 1: commutators. Choose right-handed orthonormal axes e₁, e₂, e₃ = b. From [p_i, A_j] = −iħ ∂A_j/∂x_i it follows that

[Π₁, Π₂] = −iħeB, [Π₁, Π₃] = [Π₂, Π₃] = 0.

Step 2: separate the motion along the field. Let w_ij be the elements of W on these axes, and let D = w₁₁w₂₂ − w₁₂². Positive definiteness gives D > 0, so the equations

w₁₁c₁ + w₁₂c₂ = w₁₃, w₁₂c₁ + w₂₂c₂ = w₂₃

have one solution (c₁, c₂). Define P₁ = Π₁ + c₁Π₃ and P₂ = Π₂ + c₂Π₃. Since Π₃ commutes with Π₁ and Π₂, [P₁, P₂] = −iħeB, and

2H = w₁₁P₁² + w₁₂(P₁P₂ + P₂P₁) + w₂₂P₂² + sΠ₃²,

s = w₃₃ − c₁w₁₃ − c₂w₂₃ = det W / D.

Step 3: reduce the rest to an oscillator. Put Q = P₁ + (w₁₂/w₁₁)P₂ and X = P₂/(eB). Then [X, Q] = iħ. Completing the square gives

w₁₁P₁² + w₁₂(P₁P₂ + P₂P₁) + w₂₂P₂² = w₁₁Q² + (D/w₁₁)P₂².

Half of this is Q²/(2μ) + ½ μω_c²X², with μ = 1/w₁₁ and μω_c² = (D/w₁₁)e²B². Hence

ω_c = eB √D.

Step 4: return to M. Cramer's rule for the inverse of W gives (W⁻¹)₃₃ = D/det W. Since W⁻¹ = M, the left side is b·M·b, and det W = 1/det M. Therefore

D = b·M·b / det M, s = 1/(b·M·b).

In a gauge with A perpendicular to b and independent of the coordinate along b, Π₃ = p₃ has eigenvalues ħk₃, and the levels are

E(n, k₃) = ħω_c (n + ½) + ħ²k₃² / (2 b·M·b), n = 0, 1, 2, …

At fixed k₃ neighbouring levels are ħω_c apart, with m_c = eB/ω_c = 1/√D = √(det M/(b·M·b)), as in part (a).


(c) SPHEROIDS AND RESONANCE LINES (6 marks)

Let a spheroid have mass m_l along its axis and m_t across it, and let θ be the angle between axis and field. Then det M = m_t²m_l and b·M·b = m_t sin²θ + m_l cos²θ, so

1/m_c² = cos²θ/m_t² + sin²θ/(m_t m_l).

The six points X on the cube axes form three pairs. The members of a pair differ by a reciprocal lattice vector, so there are three valleys, with axes x, y and z. For valley i, cos²θ = b_i², and

1/m_c,i² = 1/(m_t m_l) + b_i² (m_l − m_t)/(m_t² m_l).

Define a resonance line as a field B at which a fixed angular frequency ω equals ω_c of at least one valley. Its position is B_i = m_c,i ω/e. For m_l ≠ m_t the mass is a strictly monotonic function of b_i². The number of lines is therefore the number of different values among b₁², b₂², b₃²: one, two or three.

For the model, take the assumed masses m_t = 0.25 m₀ and m_l = 0.7 m₀, where m₀ is the free-electron mass, and the given frequency ω = 6 × 10¹¹ s⁻¹. The lines are:

Field along [001], two lines
  valley z: m_c = m_t = 0.250 m₀, B = 0.853 T
  valleys x, y: m_c = √(m_t m_l) = 0.418 m₀, B = 1.43 T

Field along [110], two lines
  valleys x, y: m_c = m_t √(2m_l/(m_t + m_l)) = 0.303 m₀, B = 1.04 T
  valley z: m_c = √(m_t m_l) = 0.418 m₀, B = 1.43 T

Field along [111], one line
  all valleys: m_c = m_t √(3m_l/(2m_t + m_l)) = 0.331 m₀, B = 1.13 T

Field along [123], three lines, with b_i² = 1/14, 4/14, 9/14
  valley x: m_c = 0.394 m₀, B = 1.34 T
  valley y: m_c = 0.340 m₀, B = 1.16 T
  valley z: m_c = 0.285 m₀, B = 0.972 T

Because m_l > m_t in this model, the valley whose axis is closest to the field has the smallest m_c and resonates at the lowest B.

Check: since b₁² + b₂² + b₃² = 1, the sum over the three valleys is independent of field direction:

Σ 1/m_c,i² = (m_l + 2m_t)/(m_t² m_l).


(d) WHAT EACH ROUTE ASSUMES (4 marks)

Both routes assume a constant, positive definite M, a uniform static field, no scattering and no coupling between valleys. Neither needs M to be a spheroid; that premise enters in part (c).

The first route assumes that the electron is a wave packet with a definite k, which moves with the group velocity and obeys ħ dk/dt = −e v×B. It uses no commutator and no quantised level. Its result is the frequency of a classical linear motion.

The second route assumes the effective-mass Hamiltonian obtained by replacing ħk with p + eA, with spin left out. It uses no equation of motion for a wave packet. Its result is the spacing of energy levels at fixed k₃, and it also yields the mass b·M·b for motion along the field.